**Voltage transients at constant capacitance: a numerical test of the moment law**

At constant high-frequency capacitance, the change in diode voltage equals −q/ε times the change in the first moment of trapped charge, where q is the elementary charge and ε the permittivity. The law holds for acceptor-like trap densities N_t below the donor density N_d, provided the trapped charge changes only where free electrons are negligible. The program solves the nonlinear Poisson–Boltzmann equation, obtains the capacitance from linear response with frozen traps, and adjusts the voltage to hold the capacitance width W = ε/C, with C the capacitance per area. It asserts the law for N_t/N_d = 0.05, 0.5 and 0.8, the weighting by depth for two equal sheets of charge, and a larger error once the emptied region reaches the depletion edge. It also couples capture and emission to the electrostatics and asserts agreement with the closed formulas for the filling pulse, the voltage transient and the constant-voltage width, within stated tolerances. In the example, with rough parameters for irradiated silicon, the moment law holds to about 2 parts in a million of a 1.87 V amplitude, while the decay departs from exp(−et), with e the emission rate and t the time, by up to 1.4 % of that amplitude. At the time when a pure exponential decay at the emission rate would have fallen to one half, 0.486 of the voltage signal remains at constant capacitance, against 0.41 of the capacitance signal at constant voltage.

## Program and output

```python
"""
Result under test: at constant high-frequency capacitance the change of diode
voltage equals -(q/eps) times the change of the first moment of trapped charge,
for any ratio of acceptor-like traps to donors below one, provided the trap
charge changes only where free electrons are negligible.
Symbols: x depth from the contact (nm), B upward band bending from the bulk (V),
V = B(0), W = eps/C capacitance width (nm), densities in nm^-3 internally,
k = q/eps (V nm), VT = kT/q (V), n1 = electron density with Fermi level at trap.
Time is measured in units of 1/e, where e is the electron emission rate.
Material parameters are rough values for irradiated phosphorus-doped silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded

# ---------------------------------------------------------------- parameters
T = 220.0                       # K
eps_r = 11.7
donors_cm, traps_cm = 1e15, 5e14
trap_depth = 0.45               # eV below the conduction band
cross_section = 1e-15           # cm^2
mass_dos, mass_velocity, mass_light = 1.08, 0.26, 0.19
W_hold = 3000.0                 # nm
V_pulse = 0.55                  # V, band bending during the filling pulse
area = 1e-6                     # m^2
probe_frequency = 1e6           # Hz
gap, donor_depth, breakdown_field = 1.14, 0.045, 0.3   # eV, eV, MV/cm (rough)

eps = eps_r * sc.epsilon_0
k = sc.e / eps * 1e9
VT = sc.k * T / sc.e
to_nm = 1e-21
Nd, Nt = donors_cm * to_nm, traps_cm * to_nm
n0 = Nd - Nt
Nc_cm = 2 * (2*np.pi*mass_dos*sc.m_e*sc.k*T / sc.h**2)**1.5 * 1e-6
n1_cm = Nc_cm * np.exp(-trap_depth / VT)
n1 = n1_cm * to_nm
velocity_cm = np.sqrt(3*sc.k*T / (mass_velocity*sc.m_e)) * 100
emission = cross_section * velocity_cm * n1_cm

h = 4.0
x = np.arange(1, 1500) * h      # interior grid points, bulk boundary at 6000 nm


# ------------------------------------------------- Poisson-Boltzmann solution
def screened_solve(response, source):
    bands = np.ones((3, x.size))
    bands[1] = -2 - h**2 * k / VT * response
    return solve_banded((1, 1), bands, source)


def solve_poisson(V, trapped, equilibrium=False):
    """Return electrons, trapped charge and capacitance width at bending V."""
    bulk = Nd - trapped[-1]
    # starting guess only: sharp depletion edge
    moment = k * h * np.cumsum(x * (Nd - trapped))
    edge = np.interp(V - VT, moment, x)
    charge = (Nd - trapped) * (x < edge)
    B = k * h**2 * np.cumsum(np.cumsum(charge[::-1]))[::-1]
    for _ in range(400):
        n = bulk * np.exp(-B / VT)
        response = n
        if equilibrium:
            trapped = Nt * n / (n + n1)
            response = n + trapped * n1 / (n + n1)
        full = np.concatenate(([V], B, [0.0]))
        residual = (full[:-2] - 2*B + full[2:]
                    - h**2 * k * (Nd - trapped - n))
        step = screened_solve(response, -residual)
        if equilibrium:
            step *= min(1.0, VT / np.max(np.abs(step)))
        B = B + step
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n = bulk * np.exp(-B / VT)
    if equilibrium:
        trapped = Nt * n / (n + n1)
    # fast probe: electrons respond, traps do not
    source = np.zeros(x.size)
    source[0] = -1.0
    delta = screened_solve(n, source)
    return n, trapped, h / (1 - delta[0])


def hold_capacitance(width, trapped, equilibrium=False):
    """Find the voltage at which the computed capacitance width is 'width'."""
    inside = x < width
    V = VT + k * h * np.sum((x * (Nd - trapped))[inside])
    slope = k * width * (Nd if equilibrium else Nd - trapped[-1])
    for _ in range(100):
        state = solve_poisson(V, trapped, equilibrium)
        miss = width - state[2]
        if abs(miss) < 1e-5:
            return V, state
        V += slope * miss
    raise RuntimeError("capacitance loop did not converge")


def window_profile(density, left, right, filling):
    return density * np.where(x > right, 1.0, np.where(x > left, filling, 0.0))


# ------------------------------ linearity for frozen profiles, several ratios
def worst_deviation(density, left, right):
    V_full, _ = hold_capacitance(W_hold,
                                 window_profile(density, left, right, 1.0))
    worst = 0.0
    for filling in (0.75, 0.5, 0.25, 0.0):
        V, _ = hold_capacitance(W_hold,
                                window_profile(density, left, right, filling))
        law = k * density * (1 - filling) * (right**2 - left**2) / 2
        worst = max(worst, abs(V - V_full - law))
    return worst, law


ratios = (0.05, 0.5, 0.8)
interior = []
for ratio in ratios:
    deviation, full_shift = worst_deviation(ratio * Nd, 602.0, 1798.0)
    assert deviation < 1e-4 * full_shift
    interior.append((deviation, full_shift))
edge_deviation, edge_shift = worst_deviation(Nt, 602.0, 2898.0)
assert edge_deviation > 10 * interior[1][0]

# equal sheets of trapped charge at two depths
base = window_profile(Nt, 1998.0, 1998.0, 0.0)
V_base, _ = hold_capacitance(W_hold, base)
sheet_shift = []
for left in (402.0, 1402.0):
    sheet = Nt * ((x > left) & (x < left + 400))
    V_sheet, _ = hold_capacitance(W_hold, base + sheet)
    sheet_shift.append(V_sheet - V_base)
sheet_ratio = sheet_shift[1] / sheet_shift[0]
assert abs(sheet_ratio - 1602.0 / 602.0) < 1e-3

# ------------------------------------------------- sharp-edge closed formulas
fermi_above_trap = VT * np.log(n0 / n1)
lam = np.sqrt(2 * (fermi_above_trap - VT) / (k * n0))
X = W_hold - lam
pulse_term = 2 * (V_pulse - VT) / k
x1 = (-n0*lam + np.sqrt((n0*lam)**2 - Nd*(n0*lam**2 - pulse_term))) / Nd
V_end_law = VT + k * (n0 * W_hold**2 + Nt * X**2) / 2
amplitude_law = k * Nt * (X**2 - x1**2) / 2


def width_at_constant_voltage(V, f):
    b = Nt * (1 - f)
    a = n0 + b
    c = b * lam**2 + Nt * f * x1**2 - 2 * (V - VT) / k
    return (b*lam + np.sqrt((b*lam)**2 - a*c)) / a


# --------------------------------- coupled capture, emission and electrostatics
def crossing(n):
    return np.interp(np.log(n1), np.log(n), x)


def transient(times, trapped, V=None):
    """V given: constant voltage.  V absent: constant capacitance."""
    rows = []
    for i, t in enumerate(times):
        if V is None:
            voltage, state = hold_capacitance(W_hold, trapped)
        else:
            voltage, state = V, solve_poisson(V, trapped)
        n, _, width = state
        rows.append((voltage, width, h*np.sum(x*trapped),
                     h*np.sum(trapped), crossing(n)))
        if i + 1 < len(times):
            rate = 1 + n / n1
            steady = Nt * (n / n1) / rate
            trapped = steady + (trapped - steady) * np.exp(
                -rate * (times[i+1] - t))
    return np.array(rows).T


pulse_n, pulse_trapped, _ = solve_poisson(V_pulse, np.full(x.size, Nt), True)
x1_solver = crossing(pulse_n)
assert abs(x1_solver - x1) < 8.0            # thermal smearing of the crossing

V_end, end_state = hold_capacitance(W_hold, Nt * (x > X), True)
end_trapped = end_state[1]
assert abs(V_end / V_end_law - 1) < 2e-3

times_cc = np.arange(0, 6.001, 0.05)
V_cc, W_cc, moment_cc, total_cc, cross_cc = transient(times_cc, pulse_trapped)
amplitude = V_end - V_cc[0]
assert abs(amplitude / amplitude_law - 1) < 5e-3

moment_law = -k * (moment_cc - h*np.sum(x*end_trapped))
moment_error = np.max(np.abs(V_cc - V_end - moment_law)) / amplitude
assert moment_error < 1e-4

signal_cc = (V_end - V_cc) / amplitude
total_end = h * np.sum(end_trapped)
total_fraction = (total_cc - total_end) / (total_cc[0] - total_end)
total_error = np.max(np.abs(signal_cc - total_fraction))
assert total_error < 0.01
exponential_error = np.max(np.abs(signal_cc - np.exp(-times_cc)))
assert exponential_error < 0.02             # thermally smeared trap edge
edge_drift_cc = np.ptp(cross_cc)
assert edge_drift_cc < 3.0

times_cv = np.arange(0, 5.001, 0.01)
_, W_cv, _, _, cross_cv = transient(times_cv, pulse_trapped, V_end)
W_law = width_at_constant_voltage(V_end, np.exp(-times_cv))
width_error = np.max(np.abs(W_cv / W_law - 1))
assert width_error < 0.015                  # smeared trap edge and delayed refilling
edge_drift_cv = np.ptp(cross_cv)
assert edge_drift_cv > 500.0
signal_cv = (1/W_hold - 1/W_cv) / (1/W_hold - 1/W_cv[0])
half = np.log(2)
half_cc = np.interp(half, times_cc, signal_cc)
half_cv = np.interp(half, times_cv, signal_cv)
W_half_law = width_at_constant_voltage(V_end_law, 0.5)
W_start_law = width_at_constant_voltage(V_end_law, 1.0)
half_cv_law = (1/W_hold - 1/W_half_law) / (1/W_hold - 1/W_start_law)
assert abs(half_cc - 0.5) < 0.02 and abs(half_cv - 0.5) > 0.04

# ------------------------------------------------------ sizes of what is left out
field = k * (Nd * X + n0 * lam)             # V/nm at the contact, final state
field_MV = field * 10
tau = sc.hbar / (2 * sc.k * T)
field_scale = np.sqrt(3*mass_light*sc.m_e*sc.hbar / (sc.e**2 * tau**3))
field_gain = np.exp((field * 1e9 / field_scale)**2) - 1
E00 = sc.hbar / 2 * np.sqrt(donors_cm*1e6 / (mass_light*sc.m_e*eps))  # in V
n0_cm = n0 / to_nm
neutral_donors = 2 * n0_cm / Nc_cm * np.exp(donor_depth / VT)
hole_ratio = np.exp(-(gap - 2*trap_depth) / VT)
probe_ratio = 2*np.pi*probe_frequency / (2*emission)
per_kelvin = (trap_depth / VT + 2) / T
smear = VT / (k * n0 * lam)


def pF(width):
    return eps * area / (width * 1e-9) * 1e12


# ------------------------------------------------------------------- output
print(f"temperature {T:.0f} K, kT/q {VT*1e3:.2f} mV, eps_r {eps_r}")
print(f"donors {donors_cm:.1e}, traps {traps_cm:.1e} cm^-3")
print(f"bulk electrons n0 {n0_cm:.2e} cm^-3")
print(f"trap depth {trap_depth} eV, cross section {cross_section:.0e} cm^2")
print(f"masses: states {mass_dos}, velocity {mass_velocity}, light {mass_light}")
print(f"Nc {Nc_cm:.3e}, n1 {n1_cm:.3e} cm^-3")
print(f"thermal velocity {velocity_cm:.3e} cm/s")
print(f"emission rate {emission:.2f} 1/s, time constant {1e3/emission:.1f} ms")
print(f"q/eps {k:.5f} V nm")
print(f"held width W {W_hold:.0f} nm, area {area*1e6:.0f} mm^2")
print(f"held capacitance {pF(W_hold):.2f} pF")
print(f"Fermi level above trap in bulk {fermi_above_trap:.4f} eV")
print(f"edge width lambda {lam:.1f} nm, crossing X {X:.1f} nm")
print(f"pulse band bending {V_pulse} V")
print(f"x1 formula {x1:.1f} nm, solver {x1_solver:.1f} nm")
for ratio, (dev, shift) in zip(ratios, interior):
    print(f"Nt/Nd {ratio}: full shift {shift:.4f} V, error {dev*1e3:.1e} mV")
print(f"window into edge: shift {edge_shift:.4f} V, "
      f"error {edge_deviation*1e3:.3f} mV")
print(f"equal sheets, centres 602 and 1602 nm: shifts "
      f"{sheet_shift[0]:.4f}, {sheet_shift[1]:.4f} V")
print(f"ratio of sheet shifts {sheet_ratio:.4f}")
print(f"final V: formula {V_end_law:.4f}, solver {V_end:.4f} V")
print(f"initial V: formula {V_end_law-amplitude_law:.4f}, "
      f"solver {V_cc[0]:.4f} V")
print(f"amplitude: formula {amplitude_law:.4f}, solver {amplitude:.4f} V")
for t in (1.0, 2.0, 3.0):
    print(f"e t = {t:.0f}: V formula "
          f"{V_end_law-amplitude_law*np.exp(-t):.4f}, "
          f"solver {np.interp(t, times_cc, V_cc):.4f} V")
print(f"moment-law error / amplitude {moment_error:.1e}")
print(f"total-charge law error / amplitude {100*total_error:.2f} %")
print(f"departure from exp(-et) {100*exponential_error:.2f} % of amplitude")
print(f"thermal smearing length at X {smear:.1f} nm")
print(f"edge drift: constant C {edge_drift_cc:.2f} nm, "
      f"constant V {edge_drift_cv:.0f} nm")
print(f"constant V start: W formula {W_start_law:.0f}, solver {W_cv[0]:.0f} nm")
print(f"constant V: C start {pF(W_cv[0]):.2f}, final {pF(W_hold):.2f} pF")
print(f"constant V: largest width-formula error {100*width_error:.2f} %")
print(f"signal left at exp(-et)=1/2: constant C {half_cc:.4f}")
print(f"same at constant V: formula {half_cv_law:.4f}, solver {half_cv:.4f}")
print(f"peak field {field_MV:.4f} MV/cm, rough breakdown {breakdown_field} MV/cm")
print(f"peak field / breakdown field {field_MV/breakdown_field:.3f}")
print(f"field-assisted emission gain at contact {100*field_gain:.1f} % (rough)")
print(f"contact tunnelling energy / kT {E00/VT:.4f}")
print(f"degeneracy n0/Nc {n0_cm/Nc_cm:.1e}")
print(f"neutral donor fraction {neutral_donors:.1e} (depth {donor_depth} eV)")
print(f"hole/electron emission {hole_ratio:.1e} (gap {gap} eV, rough)")
print(f"probe {probe_frequency/1e6:.0f} MHz; angular rate / trap rate "
      f"{probe_ratio:.1e}")
print(f"emission-rate change {100*per_kelvin:.1f} % per K")
print("all assertions hold")
```

It prints:

```
temperature 220 K, kT/q 18.96 mV, eps_r 11.7
donors 1.0e+15, traps 5.0e+14 cm^-3
bulk electrons n0 5.00e+14 cm^-3
trap depth 0.45 eV, cross section 1e-15 cm^2
masses: states 1.08, velocity 0.26, light 0.19
Nc 1.769e+19, n1 8.690e+08 cm^-3
thermal velocity 1.961e+07 cm/s
emission rate 17.05 1/s, time constant 58.7 ms
q/eps 1.54659 V nm
held width W 3000 nm, area 1 mm^2
held capacitance 34.53 pF
Fermi level above trap in bulk 0.2514 eV
edge width lambda 775.4 nm, crossing X 2224.6 nm
pulse band bending 0.55 V
x1 formula 344.7 nm, solver 343.9 nm
Nt/Nd 0.05: full shift 0.1110 V, error 3.7e-13 mV
Nt/Nd 0.5: full shift 1.1098 V, error 1.1e-12 mV
Nt/Nd 0.8: full shift 1.7757 V, error 3.8e-04 mV
window into edge: shift 3.1071 V, error 74.431 mV
equal sheets, centres 602 and 1602 nm: shifts -0.1862, -0.4955 V
ratio of sheet shifts 2.6611
final V: formula 5.4122, solver 5.4205 V
initial V: formula 3.5447, solver 3.5465 V
amplitude: formula 1.8675, solver 1.8740 V
e t = 1: V formula 4.7252, solver 4.7540 V
e t = 2: V formula 5.1595, solver 5.1783 V
e t = 3: V formula 5.3192, solver 5.3321 V
moment-law error / amplitude 1.7e-06
total-charge law error / amplitude 0.61 %
departure from exp(-et) 1.43 % of amplitude
thermal smearing length at X 31.6 nm
edge drift: constant C 1.22 nm, constant V 718 nm
constant V start: W formula 3719, solver 3721 nm
constant V: C start 27.84, final 34.53 pF
constant V: largest width-formula error 0.66 %
signal left at exp(-et)=1/2: constant C 0.4862
same at constant V: formula 0.4407, solver 0.4122
peak field 0.0404 MV/cm, rough breakdown 0.3 MV/cm
peak field / breakdown field 0.135
field-assisted emission gain at contact 4.1 % (rough)
contact tunnelling energy / kT 0.0208
degeneracy n0/Nc 2.8e-05
neutral donor fraction 6.1e-04 (depth 0.045 eV)
hole/electron emission 3.2e-06 (gap 1.14 eV, rough)
probe 1 MHz; angular rate / trap rate 1.8e+05
emission-rate change 11.7 % per K
all assertions hold
```
